\section*{Why Near-Interface Oxide Traps Hurt 4H-SiC Channels More Than 3C-SiC}

\section*{Question}

Electron traps in silicon dioxide near a silicon-carbide interface can have an energy fixed relative to the oxide conduction-band edge. Why does the same population of such traps take more electrons from a 4H-SiC channel, and shift its gate voltage more, than in a 3C-SiC channel? Under what conditions does 3C-SiC lose this advantage?

\section*{The mechanism: one trap level, two band edges}

A trap does not respond to the name of the semiconductor beside it. It responds to the Fermi level, which in an electron channel lies close to the semiconductor conduction-band edge. What matters is therefore the distance between the trap level and that edge.

Let $\Delta E_C$ be the energy of the oxide conduction-band edge above the semiconductor edge at the interface, and let the trap lie $D$ below the oxide edge. With the semiconductor edge at the interface as the zero of energy, a trap at the interface has the level
\begin{equation}
E_t(0)=\Delta E_C-D .
\end{equation}
The two polytypes have different gaps, roughly 3.26 eV for 4H and 2.36 eV for 3C. I take their valence-band edges as aligned, which is an approximation. The whole gap difference then appears at the conduction band. A rough 4H offset of 2.70 eV gives a 3C offset of
\begin{equation}
2.70+(3.26-2.36)=3.60\ \mathrm{eV}.
\end{equation}
For traps with $D=2.80$ eV, the levels are
\begin{align}
E_t^{4H}(0)&=2.70-2.80=-0.10\ \mathrm{eV},\\
E_t^{3C}(0)&=3.60-2.80=+0.80\ \mathrm{eV}.
\end{align}
The trap is just below the 4H edge but far above the 3C edge. When the gate draws the Fermi level up to the band edge to form a channel, it passes the trap level in 4H. In 3C it does not.

The traps are taken to be acceptor-like: neutral when empty and negative when filled. Filling harms the channel in two ways treated here. The captured electrons no longer carry current, and their charge raises the gate voltage needed for a given free density. Charged traps can also scatter the remaining electrons. Their number is calculated below, but the mobility is not.

\section*{Occupation and the effect of the oxide field}

Suppose the trap holds at most one electron, because repulsion excludes a second. It has one empty state and two filled states, one for each spin. With $u=(E_F-E_t)/kT$, their relative weights are $1$, $e^u$ and $e^u$. The mean occupation is
\begin{equation}
f=\frac{2e^u}{1+2e^u}
=\frac{1}{1+\frac12\exp[(E_t-E_F)/kT]} .
\end{equation}
It equals one half at $E_t=E_F+kT\ln2$; the two spin states favour filling slightly.

A positive gate voltage also tilts the oxide bands. Let $x$ run from the interface towards the gate, and let $\phi(x)$ be the oxide potential relative to the interface. An electron has charge $-q$, so its energy falls by $q\phi$:
\begin{equation}
E_t(x)=\Delta E_C-D-q\phi(x).
\end{equation}
Write $e_s=E_F-E_C(0)$ for the Fermi energy measured from the semiconductor edge at the interface. If the oxide field $F=d\phi/dx$ is nearly uniform over the trap layer, then $\phi=Fx$. Half filling occurs where
\begin{equation}
\Delta E_C-D-qFx_c=e_s+kT\ln2 ,
\end{equation}
which gives
\begin{equation}
x_c=\frac{\Delta E_C-D-e_s-kT\ln2}{qF}. \label{xc}
\end{equation}
Traps deeper than $x_c$ are mostly filled in equilibrium. A negative $x_c$, as in 4H here, means that filling starts at the interface itself. A positive $x_c$, as in 3C, means that a protected layer lies next to the channel. The larger offset thus supplies a margin of energy, and the field converts it into a depth.

The number of filled traps per area follows without assuming a sharp edge. For a uniform volume density $N_t$ between $x=0$ and $x=x_m$, note that $du/dx=qF/kT$, and therefore
\begin{equation}
\frac{d}{dx}\ln(1+2e^u)=\frac{2e^u}{1+2e^u}\frac{du}{dx}
=f\,\frac{qF}{kT}.
\end{equation}
Integration gives
\begin{equation}
n_t=N_t\int_0^{x_m}f\,dx
=\frac{N_tkT}{qF}\ln\frac{1+2e^{u(x_m)}}{1+2e^{u(0)}} . \label{nt}
\end{equation}
Two limits are useful when the interface traps are empty. If the trap at $x_m$ is still several $kT$ above the Fermi level, $\ln(1+y)\simeq y$ gives
\begin{equation}
n_t\simeq\frac{2N_tkT}{qF}\,e^{-[E_t(x_m)-E_F]/kT}. \label{tail}
\end{equation}
If $x_m$ is well beyond $x_c$, the logarithm is close to $u(x_m)+\ln2=qF(x_m-x_c)/kT$, and
\begin{equation}
n_t\simeq N_t(x_m-x_c). \label{step}
\end{equation}
The first limit is exponentially small; the second is a finite fraction of the traps.

\section*{How deep the traps can respond}

Equilibrium is useful only for traps that exchange electrons during the stress. At the trap energy the oxide barrier is about $D$, so the electron amplitude decays as $e^{-\kappa x}$, with
\begin{equation}
\kappa=\frac{\sqrt{2m_{ox}D}}{\hbar}.
\end{equation}
The transfer rate follows the squared amplitude. The response time is then $\tau=\tau_0e^{2\kappa x}$, where $\tau_0$ collects the attempt rate and the energy exchange needed for capture. Setting $\tau=t$ gives the reach
\begin{equation}
x_m=\frac{\ln(t/\tau_0)}{2\kappa}. \label{reach}
\end{equation}
Traps within $x_m$ are treated as equilibrated and deeper ones as empty. This description neglects the field's effect on the barrier, and it gives both polytypes the same reach. The band offset acts here through the occupation, not through the tunnelling rate.

\section*{Sharing the gate charge}

The value of $e_s$ comes from electrostatics. In the p-type semiconductor let $\psi$ be the potential relative to the bulk and $z$ the distance from the interface. Acceptors and electrons are negative and holes positive, so Poisson's equation is
\begin{equation}
\frac{d^2\psi}{dz^2}=\frac{q}{\varepsilon_s}(N_A+n-p).
\end{equation}
Multiply by $d\psi/dz$ and integrate from the neutral bulk, where both $\psi$ and the field vanish, to the interface:
\begin{equation}
\frac{\varepsilon_sF_s^2}{2}
=q\int_0^{\psi_s}(N_A+n-p)\,d\psi .
\end{equation}
The acceptor term gives $qN_A\psi_s$. With $p=N_Ae^{-q\psi/kT}$ and $q\psi_s\gg kT$, the hole term gives $-N_AkT$. For electrons, $n=N_C\mathcal F_{1/2}(\eta)$, where $\eta=(E_F-E_C)/kT$, $N_C$ is the effective density of states and
\begin{equation}
\mathcal F_j(\eta)=\frac1{\Gamma(j+1)}
\int_0^\infty\frac{y^j\,dy}{1+e^{y-\eta}} .
\end{equation}
Since $q\,d\psi=kT\,d\eta$ and $d\mathcal F_{3/2}/d\eta=\mathcal F_{1/2}$,
\begin{equation}
\frac{\varepsilon_sF_s^2}{2}
=N_A(q\psi_s-kT)+kTN_C\mathcal F_{3/2}(e_s/kT).
\end{equation}
The electron part of the charge, $n_s=\int n\,dz$, is found from the same potential profile.

With no separate sheet charge at the interface, $\varepsilon_{ox}F_0=\varepsilon_sF_s$, where $F_0$ is the oxide field at $x=0$. The filled traps are negative, so within the oxide
\begin{equation}
\frac{dF}{dx}=\frac{qN_tf}{\varepsilon_{ox}},\qquad
F_g=F_0+\frac{qn_t}{\varepsilon_{ox}},
\end{equation}
where $F_g$ is the field on the gate side of the traps. Gauss's law then gives
\begin{equation}
\frac{\varepsilon_{ox}F_g}{q}=n_s+N_{dep}+n_t, \label{share}
\end{equation}
with $N_{dep}$ the depletion charge per area divided by $q$. At fixed $F_g$ the left side is fixed. Each trapped electron therefore replaces almost one free electron, apart from a small change in depletion charge.

The voltage shift answers a different question: how much more gate voltage restores the same $n_s$? Fixed $n_s$ fixes $e_s$, $\psi_s$ and $F_0$, so only the oxide voltage changes. For oxide thickness $t_{ox}$,
\begin{align}
V_{ox}&=\int_0^{t_{ox}}F(x)\,dx\nonumber\\
&=F_0t_{ox}+\frac q{\varepsilon_{ox}}
\int_0^{t_{ox}}dx\int_0^xN_tf(x')\,dx' .
\end{align}
A trap at $x'$ contributes for every $x$ between $x'$ and $t_{ox}$. Exchanging the order of integration gives
\begin{equation}
\Delta V=\frac q{\varepsilon_{ox}}
\int_0^{x_m}N_tf(x)(t_{ox}-x)\,dx . \label{shift}
\end{equation}
The shift is positive: the transistor becomes harder to turn on.

\section*{Numbers for a power-transistor channel}

Take a 50 nm oxide, $N_A=10^{17}$ cm$^{-3}$, $N_t=4\times10^{18}$ cm$^{-3}$, 300 K and a gate-side field of 2 MV/cm, or 0.2 V/nm. The relative permittivities are 3.9 for the oxide and 9.7 for both polytypes. With $m_{ox}=0.42m_0$, $\kappa=5.556$ nm$^{-1}$. For $\tau_0=10^{-10}$ s and 1000 s of stress,
\begin{equation}
x_m=\frac{\ln(10^{13})}{2(5.556)}=2.69\ \mathrm{nm}.
\end{equation}
There are $1.08\times10^{12}$ cm$^{-2}$ traps within reach. The total induced charge is $4.31\times10^{12}$ cm$^{-2}$ in either polytype. The field, temperature, trap density and reach are the same in this comparison. The values below solve the electrostatic equations with the changing oxide field included; the numerical output gives further detail.

In 4H, $e_s=0.015$ eV and practically all the reachable traps are full. The free density is $1.41\times10^{12}$ cm$^{-2}$, against $2.49\times10^{12}$ without traps. The loss is
\begin{equation}
1-\frac{1.41}{2.49}\simeq0.43 .
\end{equation}
There are 0.76 charged traps per remaining free electron. Because the traps are full, their mean depth is $x_m/2$, and Eq.~\eqref{shift} becomes
\begin{equation}
\Delta V\simeq\frac{qN_tx_m}{\varepsilon_{ox}}
\left(t_{ox}-\frac{x_m}{2}\right)=2.43\ \mathrm V .
\end{equation}

In 3C, $e_s=0.048$ eV. Equation~\eqref{xc} gives
\begin{equation}
x_c=\frac{0.80-0.048-0.018}{0.2}=3.67\ \mathrm{nm},
\end{equation}
which exceeds the reach. Even the deepest reachable trap is 0.213 eV above the Fermi level. Since $kT/(qF)=0.129$ nm, Eq.~\eqref{tail} predicts
\begin{align}
n_t&\simeq2(4\times10^{18})(1.29\times10^{-8})
e^{-0.213/0.02585}\nonumber\\
&\simeq2.7\times10^7\ \mathrm{cm^{-2}},
\end{align}
in agreement with the full solution. The free density stays at $2.78\times10^{12}$ cm$^{-2}$ and the voltage shift is about 0.06 mV.

Even without traps, 3C has somewhat more free electrons. Its smaller gap requires less band bending for inversion, so less of the fixed total charge goes into depletion. This is separate from trapping. To isolate the cause, the offsets alone were exchanged, with every other property left in place. The filled fraction became $1.8\times10^{-5}$ in 4H and practically one in 3C. The contrast follows the offset.

\section*{Drift with time}

The 4H shift is 1.88 V after 1 s and 2.43 V after 1000 s. A threshold measurement taken after 1 s would already contain the first part; the later drift is 0.55 V. By Eq.~\eqref{reach}, the reach grows by
\begin{equation}
\frac{\ln10}{2\kappa}=0.207\ \mathrm{nm}
\end{equation}
per decade of time. While the new traps fill, the drift is thus nearly logarithmic, about 0.18 V per decade.

In 3C the same growth in reach eventually uses up the protected layer. At 2 MV/cm the reach must grow from 2.69 to 3.67 nm, which takes
\begin{equation}
\frac{3.67-2.69}{0.207}\simeq4.7
\end{equation}
further decades, or about $5\times10^7$ s. That is between one and two years of continuous bias in this classical channel model, if the traps extend that deep; confinement, discussed below, cuts it to days. The time depends exponentially on rough parameters and is not a lifetime prediction. It does show that a short test cannot establish permanent immunity.

\section*{When the advantage shrinks}

A higher field brings $x_c$ closer to the interface. With the 1000 s reach held fixed, the 3C results are
\begin{center}
\begin{tabular}{ccc}
Field (MV/cm) & $x_c$ (nm) & Filled fraction\\
2 & 3.67 & $2.5\times10^{-5}$\\
3 & 2.38 & 0.12\\
4 & 1.75 & 0.35
\end{tabular}
\end{center}
The 4H traps are practically full at all three fields. At 4 MV/cm, Eq.~\eqref{step} gives a 3C fraction of $(2.69-1.75)/2.69=0.35$, as in the table. The 3C channel still traps fewer electrons, but its advantage is now a factor of about three rather than tens of thousands.

The trap energy sets another limit. At 2 MV/cm and the same reach, traps 3.8 eV below the oxide edge lie below both semiconductor edges and fill in both polytypes. Traps only 2.0 eV below it stay almost empty in both: the 4H fraction is $9\times10^{-4}$ and the 3C fraction is smaller still. Their lower barrier would in fact lengthen the reach to 3.19 nm, which raises the 4H fraction to about 0.02. A strong contrast needs a level that falls below the Fermi level within the tunnelling reach in 4H but not in 3C. Because the oxide field lowers the deeper traps, at 2 MV/cm this includes levels a few tenths of an eV above the 4H edge.

\section*{What the simple channel model leaves out}

Confinement raises the lowest electron states above the band edge, so the Fermi level must rise further to hold the same charge. An estimate with triangular-well subbands and anisotropic masses puts $e_s$ at 0.125 eV in 3C for a (001) surface, the case used below; a (111) surface gives 0.131 eV. At 2 MV/cm this raises the trapped density to $5.3\times10^8$ cm$^{-2}$, still small. A self-consistent well would raise $e_s$ by about another 0.02 eV and roughly double this density. In the triangular well, the filled fractions at 3 and 4 MV/cm become 0.22 and 0.45. Confinement therefore weakens the protection. It also shortens the time estimated above: with $e_s=0.125$ eV, $x_c$ at 2 MV/cm falls to 3.29 nm, which the reach attains after about $7\times10^5$ s, or eight days. The neglected tilt of the tunnelling barrier acts the other way and lengthens the time by roughly a factor of ten.

Real oxide traps have a spread of energies. With the reach held at 2.69 nm for every level, a Gaussian spread with standard deviation 0.15 eV gives $1.6\times10^{10}$ cm$^{-2}$ filled traps in 3C at 2 MV/cm. Deeper levels face a higher barrier and have a shorter reach; including this lowers the figure by about a quarter. Adding confinement at the fixed reach gives $3.9\times10^{10}$ cm$^{-2}$, against $1.06\times10^{12}$ in 4H. The contrast is then about 27, or about 33 with the shorter reach of the deeper levels; it lies roughly between 25 and 40 depending on how the reach and the well are treated. The ratio of forty thousand from the single-level model should not be expected of a real oxide; the ordering survives, but its size depends on the low-energy tail of the traps.

An error in the alignment has a similar effect. Moving the level down by 0.2 eV, to $D=3.0$ eV, gives $3.6\times10^{10}$ cm$^{-2}$ in 3C at the same reach, or $2.2\times10^{10}$ cm$^{-2}$ with the shorter reach that Eq.~\eqref{reach} gives for this depth. Heating to 448 K with $D=2.8$ eV gives $3.1\times10^8$ cm$^{-2}$. With $\tau_0$ and the reach held at their 300 K values, the uncertainty in energy matters more than this rise in temperature; thermally activated capture, common in real oxide traps, would lengthen the reach on heating and is not included.

The reach is also uncertain. Including the tilt of the barrier at the trap energy shortens the 1000 s reach at 2 MV/cm from 2.69 to 2.58 nm and lowers the trapped density in 3C from $2.7\times10^7$ to $1.1\times10^7$ cm$^{-2}$. The sharp cut at $x_m$ errs the other way. In 3C the occupation rises over $kT/(qF)=0.13$ nm, almost as fast as the response $1-e^{-t/\tau}$ falls over $1/(2\kappa)=0.09$ nm, so partly responding traps beyond $x_m$ matter. Weighting each trap by $1-e^{-t/\tau}$ raises the 3C density at 2 MV/cm from $2.7\times10^7$ to $7.6\times10^7$ cm$^{-2}$, while the 4H density changes by only 2\%; with the tilt included as well, the 3C density returns to about $2.7\times10^7$ cm$^{-2}$. The small 3C densities are therefore good only to a factor of about three. If electrons tunnel from the channel band edge before losing or gaining energy, the barrier depends on the offset. The 1000 s reach becomes 2.91 nm in 4H and 2.46 nm in 3C, which increases the contrast. Incomplete acceptor ionization shifts the bulk Fermi level by about 0.05 eV, small beside a 4H band bending of about 3.1 eV. Tunnelling through the whole oxide is negligible here: even at 4 MV/cm the estimated 4H transmission is about $10^{-21}$.

\section*{Relation to real transistors}

The oxide thickness and body doping are in the usual range for silicon-carbide power transistors, but 2 MV/cm is a mild on-state field. With an n-type polysilicon gate, the negative flat-band voltage roughly cancels the band bending in the semiconductor, so nearly the whole gate voltage falls across the oxide. A gate drive of 15 to 20 V across about 50 nm then corresponds to roughly 3 to 4 MV/cm, where the model already fills a substantial part of the 3C traps. The 2.43 V shift is large for a usable 4H device and represents a poorly passivated oxide. Nitridation is used to reduce the density of active traps. With full traps at fixed reach, Eq.~\eqref{shift} is proportional to $N_t$, so a tenfold reduction would lower the shift to about 0.24 V.

The assumption most clearly broken in a real oxide is the single trap energy; the 0.15 eV spread shows how far that can move the 3C result. Nor does the comparison rank complete devices. Crystal defects, other interface states and the smaller gap of 3C-SiC can limit it for reasons outside this calculation. The offset argument concerns one class of oxide trap, and its benefit is greatest at moderate field and limited stress time.

\section*{Numbers as computed}
\begin{verbatim}
gaps: 4H 3.26, 3C 2.36 eV
offsets to SiO2: 4H 2.70, 3C 3.60 eV
trap depth below SiO2 edge: 2.80 eV
trap minus SiC edge at x=0: 4H -0.10, 3C +0.80 eV
trap density 4.0e+18, acceptors 1.0e+17 cm^-3
oxide 50 nm; permittivity: oxide 3.9, SiC 9.7
oxide mass 0.42 m0; attempt time 1e-10 s; kT 0.02585 eV
decay constant kappa: 5.556 nm^-1
reach: 1 s 2.072, 1000 s 2.694 nm
reach gained per decade of time: 0.207 nm
traps within 1000 s reach: 1.078e+12 cm^-2
main gate-side field: 2.0 MV/cm; 300 K
total induced charge: 4.311e+12 cm^-2
4H E_F - E_C(0): +0.0147 eV; V_G - V_FB: 13.06 V
4H interface oxide field: 1.500 MV/cm
4H trap minus E_F at 1000 s reach: -0.586 eV
4H trapped: 1.077e+12 cm^-2; filled fraction 1
4H free: no traps 2.488e+12, with 1.414e+12 cm^-2
4H free-electron loss: 43.2 %
4H charged traps per free electron: 0.762
4H voltage shift: 1 s 1.88, 1000 s 2.43 V
3C E_F - E_C(0): +0.0479 eV; V_G - V_FB: 12.27 V
3C interface oxide field: 2.000 MV/cm
3C trap minus E_F at 1000 s reach: +0.213 eV
3C trapped: 2.693e+07 cm^-2; filled fraction 2.5e-05
3C free: no traps 2.775e+12, with 2.775e+12 cm^-2
3C free-electron loss: 0.000968 %
3C charged traps per free electron: 9.7e-06
3C voltage shift: 1 s 4.9e-07, 1000 s 5.93e-05 V
offsets exchanged, filled: 4H 1.84e-05, 3C 1
trap 3.8 eV deep, filled: 4H 1, 3C 1
trap 2.0 eV deep, filled: 4H 0.000867, 3C 0
2 MV/cm filled: 4H 1, 3C 2.5e-05, 3C quantum 0.000492; 3C x_c 3.67 nm
3 MV/cm filled: 4H 1, 3C 0.119, 3C quantum 0.22; 3C x_c 2.38 nm
4 MV/cm filled: 4H 1, 3C 0.349, 3C quantum 0.445; 3C x_c 1.75 nm
quantum E_F - E_C(0): 4H +0.091, 3C +0.125 eV
trapped, quantum channel: 4H 1.08e+12, 3C 5.3e+08 cm^-2
trapped, 0.15 eV level spread: 4H 1.03e+12, 3C 1.57e+10 cm^-2
trapped, spread and quantum: 4H 1.06e+12, 3C 3.89e+10 cm^-2
trapped, 448 K: 4H 1.07e+12, 3C 3.08e+08 cm^-2
trapped, trap depth 2.6 eV: 4H 9.14e+11, 3C 1.18e+04 cm^-2
trapped, trap depth 3.0 eV: 4H 1.08e+12, 3C 3.56e+10 cm^-2
reach from channel edge: 4H 2.91, 3C 2.46 nm
trapped, channel-edge reach: 4H 1.16e+12, 3C 4.48e+06 cm^-2
bulk Fermi shift, partial ionization: 0.049 eV
log10 tunnelling through oxide, 4H, 4 MV/cm: -21.3
change on halving step: 4H 3.2e-11, 3C 2.9e-07 (relative)
\end{verbatim}
